# Two-magnon electric-dipole absorption from exchange striction and its suppression by inversion

An insulating antiferromagnet can absorb infrared light at energies well above its phonons and well below its charge gap by creating two magnons at once. The electric field does not act on spins directly, but it can change the exchange energy of a bond, and exchange flips neighbouring spins in pairs. How strong is this absorption, and which crystal symmetry switches it off? The answer depends on inversion about the middle of a bond. Inversion about a magnetic site is not enough.

## Setting

Spins $S$ sit on a simple cubic lattice of spacing $a$, with Néel order: up on sublattice A, down on B. With each bond counted once,

$$H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j-D\sum_i (S_i^z)^2,\qquad J>0,\ D>0 .$$

A uniform field $\mathcal E$ along a fixed direction changes the exchange to $J_{ij}(\mathcal E)=J-p_{ij}\mathcal E+\dots$. Since the dipole operator is $P=-\partial H/\partial\mathcal E$ at zero field,

$$P=\sum_{\langle ij\rangle}p_{ij}\,\mathbf S_i\cdot\mathbf S_j,\qquad p_{ij}=-\frac{\partial J_{ij}}{\partial\mathcal E}\Big|_0 .$$

The bond dipole $p_{ij}$ is the component along the field. The pattern of $p_{ij}$ has the periodicity of the magnetic cell, so $p_\delta$ denotes its value on the bond from any A site to its neighbour at $\boldsymbol\delta$. There are $N$ sites on A, and the volume is $V=2Na^3$. Define

$$F_k=\sum_\delta p_\delta e^{i\mathbf k\cdot\boldsymbol\delta},\quad B_k=JS\sum_\delta e^{i\mathbf k\cdot\boldsymbol\delta},\quad A=6JS+h,\quad h=(2S-1)D .$$

$B_k$ is real because $J$ is equal on all bonds.

## Lemma 1: a centred bond has no dipole

*If the midpoint of a bond is an inversion centre of the crystal without magnetic order, and the ions are fixed, then $p_{ij}=0$ for every field direction.*

**Proof.** Inversion about the midpoint exchanges sites $i$ and $j$. Spins are axial vectors, so their directions are unchanged, and $\mathbf S_i\cdot\mathbf S_j\to\mathbf S_j\cdot\mathbf S_i$, the same operator. The field reverses. Hence $J_{ij}(\mathcal E)=J_{ij}(-\mathcal E)$, whose first derivative at zero field vanishes. ∎

The argument concerns the scalar product. The product $\mathbf S_i\times\mathbf S_j$ changes sign when the sites are exchanged, so a coupling linear in both it and the field survives inversion. Such terms, which need spin–orbit coupling, are outside $P$.

## Lemma 2: a displaced ligand gives a dipole

*Let exchange pass through a ligand displaced by $u$ perpendicular to the bond. In a model where the field enters through the orbital site energies, a field along the displacement gives $p=eu\,\partial J/\partial\Delta$, where $\Delta$ is the energy to move a hole from metal to ligand.*

**Proof.** A hole has charge $+e$. On the ligand its energy shifts by $-e\mathcal E u$, while the two metals, at zero transverse coordinate, are unaffected. Thus $\Delta\to\Delta-e\mathcal Eu$, and

$$p=-\frac{\partial J}{\partial\Delta}\frac{\partial\Delta}{\partial\mathcal E}=eu\frac{\partial J}{\partial\Delta}. \qquad ∎$$

A larger $\Delta$ weakens exchange here, so $p<0$: the antiparallel state keeps more hole weight on the ligand and has the larger dipole along $u$.

## Theorem

*In linear spin-wave theory at zero temperature, $P$ creates pairs of magnons with opposite spin and zero total momentum, with amplitude*

$$M_k=S\left[\frac{A\,\mathrm{Re}F_k-B_kF_0}{\varepsilon_k}+i\,\mathrm{Im}F_k\right],\qquad \varepsilon_k=\sqrt{A^2-B_k^2},$$

*and the absorptive susceptibility at photon energy $E$ is*

$$\chi''(E)=\frac{\pi}{\epsilon_0V}\sum_k|M_k|^2\,\delta(E-2\varepsilon_k),$$

*with $\mathbf k$ in the magnetic zone. If every bond is centred, $\chi''=0$.*

**Proof.** *Bosons.* To leading order in $1/S$, write on A $S^z=S-a^\dagger a$, $S^+=\sqrt{2S}\,a$, and on B $S^z=-S+b^\dagger b$, $S^+=\sqrt{2S}\,b^\dagger$. For an A–B bond,

$$S^z_AS^z_B\approx-S^2+S(a^\dagger a+b^\dagger b),$$
$$\tfrac12(S^+_AS^-_B+S^-_AS^+_B)\approx S(ab+a^\dagger b^\dagger),$$

where quartic terms are dropped. The anisotropy gives $-D(S-n)^2=-DS^2+2SDn-Dn^2$ with $n=a^\dagger a$. Since $n^2=n+a^\dagger a^\dagger aa$, its quadratic part is $(2S-1)Dn=hn$, and likewise on B.

*Fourier transform.* Put $a_r=N^{-1/2}\sum_k e^{i\mathbf k\cdot\mathbf r}a_k$ and $b_{r'}=N^{-1/2}\sum_k e^{-i\mathbf k\cdot\mathbf r'}b_k$. Then

$$\sum_r a_r^\dagger b_{r+\delta}^\dagger=\sum_k e^{i\mathbf k\cdot\boldsymbol\delta}a_k^\dagger b_k^\dagger .$$

Each site, on either sublattice, touches one bond of each of the six types, so the number terms carry $F_0$. Up to constants,

$$H=\sum_k\left[A(a_k^\dagger a_k+b_k^\dagger b_k)+B_k(a_kb_k+a_k^\dagger b_k^\dagger)\right],$$
$$P=S\sum_k\left[F_0(a_k^\dagger a_k+b_k^\dagger b_k)+F_k^*a_kb_k+F_ka_k^\dagger b_k^\dagger\right].$$

*Rotation.* Set $a=u\alpha-v\beta^\dagger$ and $b=u\beta-v\alpha^\dagger$, with $u=\cosh\theta_k$, $v=\sinh\theta_k$ (this $u$ is not the ligand shift). In $H$ the coefficient of $\alpha^\dagger\beta^\dagger$ is $-2uvA+(u^2+v^2)B_k$. It vanishes when $\tanh2\theta_k=B_k/A$, that is

$$u^2+v^2=\frac{A}{\varepsilon_k},\qquad 2uv=\frac{B_k}{\varepsilon_k}.$$

The coefficient of $\alpha^\dagger\alpha$, and of $\beta^\dagger\beta$, is then $A(u^2+v^2)-2uvB_k=(A^2-B_k^2)/\varepsilon_k=\varepsilon_k$.

In $P$, each of the two number terms contributes $-uvF_0$ to the coefficient of $\alpha^\dagger\beta^\dagger$; $a^\dagger b^\dagger$ contributes $u^2F_k$ and $ab$ contributes $v^2F_k^*$. Therefore

$$M_k=S\left[-2uvF_0+(u^2+v^2)\mathrm{Re}F_k+i(u^2-v^2)\mathrm{Im}F_k\right].$$

With $u^2-v^2=1$ this is the stated amplitude. The remaining terms of $P$ are magnon numbers, which cause no transitions, and pair destruction, which does nothing at zero temperature.

*Absorption.* For a field $\mathcal E\cos\omega t$ and $E=\hbar\omega$, the absorbing half of the perturbation is $-\tfrac12\mathcal EPe^{-i\omega t}$. The golden rule gives the rate $(2\pi/\hbar)(\mathcal E^2/4)\sum_k|M_k|^2\delta(E-2\varepsilon_k)$. Multiplying by $\hbar\omega/V$ and equating the result to the absorbed power density $\tfrac12\epsilon_0\omega\chi''\mathcal E^2$ gives $\chi''$. If every bond is centred, Lemma 1 makes every $p_\delta$, and hence $P$, vanish. ∎

Dividing the absorbed power by the intensity $\tfrac12 n_r\epsilon_0c\,\mathcal E^2$ gives the absorption coefficient $\alpha(E)=E\chi''/(\hbar c\,n_r)$, with refractive index $n_r$. At finite temperature, creation minus destruction gives $(1+n)^2-n^2=1+2n$, where $n$ is the thermal occupation at $\varepsilon_k$.

The amplitude was tested on a periodic block of $4^3$ sites with $J=1$, $S=5/2$, $h=0.5$ and six unequal bond dipoles, by diagonalizing the bosons in real space. The static susceptibility from the field dependence of the zero-point energy was 18.61139, against 18.61135 from the pair amplitudes. This tests the boson algebra. The neglect of quartic terms was examined separately on exact four-spin rings with $J=1$ and $h=2S$. For dipoles of alternating sign, the exact transition weight exceeded the spin-wave weight by 18%, 9% and 4% for $S=3/2$, $5/2$ and $11/2$.

## Two inversions and two selection rules

**Corollary 1 (site inversion).** Inversion about an A site maps the bond at $\boldsymbol\delta$ to that at $-\boldsymbol\delta$ and reverses the field, so $p_{-\delta}=-p_\delta$. Then $F_0=0$, $\mathrm{Re}F_k=0$ and $M_k=iS\,\mathrm{Im}F_k$, which need not vanish. A crystal without net polarization can therefore absorb through this process.

**Corollary 2 (equal dipoles).** If $p_\delta=p$ on all six bonds, then $F_k=pB_k/(JS)$ and $F_0=6p$, so

$$M_k=\frac{pB_k}{J\varepsilon_k}(A-6JS)=\frac{pB_kh}{J\varepsilon_k}.$$

This vanishes as $h\to0$, even though no bond is centred. In that limit $P=(p/J)H$ commutes with the Hamiltonian and cannot cause transitions. Broken bond inversion is thus necessary for this absorption but not sufficient.

## Application: rotated octahedra

Let the ligand octahedra rotate about $z$ by $+\varphi$ on A and $-\varphi$ on B, and let the field point along $y$. The ligand at $+x$ from an A site moves by $u=(a/2)\tan\varphi$ along $+y$; the one at $-x$ moves by $u$ along $-y$. Hence $p_{\pm x}=\pm p$.

The other bonds do not contribute. For a $y$ bond, the mirror $y\to-y$ through its midpoint exchanges its ends and reverses the field. For a $z$ bond, a half-turn about the bond fixes its ends and reverses the field. In both cases $J$ is even in the field. With $J$ taken equal on all bonds,

$$F_k=2ip\sin k_xa,\qquad |M_k|^2=4S^2p^2\sin^2k_xa .$$

The average of $\sin^2k_xa$ is $1/2$, so $\sum_k|M_k|^2=2NS^2p^2$ and

$$\int\chi''\,dE=\frac{\pi S^2p^2}{\epsilon_0a^3}.$$

By Lemma 2 this is proportional to $u^2$: suppression is quadratic as the ligand approaches the bond centre, at fixed $J$ and $\partial J/\partial\Delta$.

**Upper edge.** The largest pair energy is $2A$, reached where $B_k=0$. At $E=2A-x$ with small $x$, $B_k^2=A^2-(A-x/2)^2\approx Ax$. Pairs within $x$ of the top thus fill a layer $|B_k|<\sqrt{Ax}$ around the surface $B_k=0$. On that surface the gradient of $B_k$ does not vanish, since three cosines equal to $\pm1$ cannot sum to zero. The layer's weight therefore grows as $\sqrt x$, and $\chi''$ diverges as $x^{-1/2}$ in linear theory. For the example below, the weight within 2.0 meV of the top is 1.96 times that within 0.5 meV; the asymptotic ratio is 2.

**Low energy.** For negligible $h$ and small $k$, $\varepsilon_k\propto k$ and $|M_k|^2\propto k_x^2$. The density of pairs gives another factor $E^2$, so $\chi''\propto E^4$ and, at constant $n_r$, $\alpha\propto E^5$. This weak long-wavelength absorption is not special to the alternating pattern. At $h=0$ and for any $p_\delta$, $A\,\mathrm{Re}F_k-B_kF_0$ is of order $k^2$ while $\varepsilon_k$ and $\mathrm{Im}F_k$ are at most of order $k$, so $M_k$ vanishes at least linearly in $k$: $P$ is unchanged by a uniform rotation of all spins.

## Worked example

Take $S=5/2$, $J=5$ meV, $D=0.005$ meV, $a=0.4$ nm, $\varphi=8^\circ$ and $n_r=2.3$, in the rough regime of the iron perovskite LaFeO$_3$.

**Bond dipole.** One metal orbital on each side and one ligand orbital, holding two holes, were diagonalized with $\Delta=3$ eV and on-site repulsions of 7 eV (metal) and 4 eV (ligand). The triplet–singlet splitting is the exchange between two spins one-half. In a half-filled shell of spin $S$, each of the $2S$ orbital spins projects onto $\mathbf S/(2S)$, so one exchange path gives $J=J_{\rm orb}/(4S^2)$. Matching $J=5$ meV fixes the hopping at 1.07 eV. Then

$$u=0.2\tan8^\circ=0.0281\ \text{nm},\qquad \frac{\partial J}{\partial\Delta}=-2.56\ \text{meV/eV},$$
$$p=0.0281\times(-2.56\times10^{-3})=-7.2\times10^{-5}\ e\,\text{nm}.$$

For the centred bond the computed dipole is below $10^{-15}\,e$ nm, which is rounding error. A straight bond whose metal levels are moved by $\mp0.5$ eV has a dipole of $2.4\times10^{-4}\,e$ nm along the bond. Lack of inversion, and not bending as such, is what matters.

**Spectrum.** Here $h=4D=0.02$ meV and the band top is $2(75+0.02)=150.04$ meV (1210 cm$^{-1}$). With $e^2/\epsilon_0=18.1$ eV nm,

$$\int\chi''dE=\frac{\pi(2.5)^2(7.206\times10^{-5})^2(18.1)}{(0.4)^3}\ \text{eV}=0.0288\ \text{meV}.$$

The weight-averaged pair energy is 138.4 meV. With $\hbar c=197.3$ eV nm,

$$\int\alpha\,dE=\frac{0.1384}{197.3\times2.3}\times10^7\ \text{cm}^{-1}\times0.0288\ \text{meV}\approx88\ \text{meV/cm}.$$

The mean $\alpha$ is 0.19 cm$^{-1}$ between 100 and 110 meV and 6.0 cm$^{-1}$ between 140 meV and the top, so the weight is concentrated near the edge.

**Suppression.** With hopping, $J$ and $n_r$ held fixed, the integrated absorption falls from 88 to 22 to 5.4 meV/cm for rotations of 8°, 4° and 2°, and vanishes at 0°. Equal dipoles on all six bonds, of the same size as in the 8° case, would give only $6\times10^{-7}$ of its transition weight, the remnant left by anisotropy. Equal dipoles on the $x$ bonds alone would give 0.74 of it, since $P$ is then no longer proportional to the exchange energy.

## Where the result fails

**Moving ligands.** Lemma 1 assumes fixed ions. A vibration $w$ replaces $u$ by $u+w$ in Lemma 2, so a bond centred on average can still absorb by creating two magnons and a phonon. For an oxygen mode taken at 40 meV, the zero-point displacement is 0.0057 nm. Its square is 4% of $u^2$ at 8°, and it equals $u$ at 1.6°. This counts only motion across the bond. Motion along a bond makes the two hoppings unequal and gives a dipole along that bond, which for a field along $y$ involves the $y$ bonds. In the cluster above, the zero-point stretch of a mode taken at 70 meV, with hopping falling as $d^{-2}$ to $d^{-4}$ in the metal–ligand distance $d$, gives 4 to $7\times10^{-5}\,e$ nm, comparable with the static dipole at 8°. The phonon-assisted process can therefore compete well above 1.6°. These estimates compare displacements and dipoles; they are not a calculated phonon-assisted spectrum.

The field also pushes the ligand. With charge $q=-2e$ and spring constant $K$, the static shift $q\mathcal E/K$ adds $-(q/K)\,\partial J/\partial u$ to $p$. Taking $J\propto\cos^2 2\varphi$, this is 1.27 times the electronic dipole. An undamped oscillator of energy $\hbar\Omega$ multiplies it by $1/[1-(E/\hbar\Omega)^2]$, leaving $-0.10$ of the electronic dipole at the band top. The intensity there falls by about 19%. At 100 meV the same factor gives $1.27/(1-2.5^2)=-0.24$, a fall of about 43%. The trend does not continue down to the mode energy: the two dipoles cancel near 60 meV. Below that the lattice term is the larger one. Between the mode energy and about 51 meV it opposes the electronic dipole but is more than twice as large; below the mode energy the two have the same sign. In both ranges this undamped model gives enhanced absorption.

**Interacting magnons.** Zero-point interactions raise magnon energies by about 2%. Conversely, two flips on neighbouring sites share a bond, whose Ising energy rises by $J[S^2-(S-1)^2]=J(2S-1)$ instead of $2JS$. They therefore attract by $J=5$ meV, or 3.3% of the band top. I expect this to round the singular edge and shift weight downward, but the line shape was not computed.

**The real material.** LaFeO$_3$ has several octahedral rotations, clearly larger in total than the single one used here, so its dipole pattern and polarization dependence differ from this model's. The cluster energies are rough, and spin canting is omitted. Two phonons of 565 to 605 cm$^{-1}$, within the range of Fe–O stretching modes, reach 140 to 150 meV, so two-phonon absorption, not included here, may overlap the band edge. At 300 K the thermal factor at the band top is 1.12, without thermal softening of the magnons. Near the band edge, the largest effect sized here is the local field: a full Lorentz correction, $[(n_r^2+2)/3]^2$, would multiply the absorption by 5.9. The result is therefore an order-of-magnitude estimate, a few to a few tens of cm$^{-1}$ near the edge, and not a prediction for a particular crystal. The remaining values are in the numerical output.

## Computed results

```
spin S = 2.5, exchange J = 5.00 meV, D = 0.0050 meV
metal spacing = 0.4 nm, refractive index = 2.3
cluster: U metal 7.0, U ligand 4.0, Delta 3.0 eV
cluster hopping fixed by J = 1.0724 eV
rotation = 8.0 deg, ligand shift = 0.02811 nm
dJ/dDelta of the spin-5/2 bond = -2.5638 meV/eV
bond dipole along ligand shift = -7.2063e-05 e nm
centred bond, largest |dipole|/(4S^2) = 6.7e-16 e nm
straight bond, metal levels -0.5/+0.5 eV: dipole along bond = 2.4308e-04 e nm
static chi test (model units): energy 18.61139, absorption 18.61135
ring S=1.5: exact/spin-wave weight - 1: alternating +0.1790, uniform +0.1672
ring S=2.5: exact/spin-wave weight - 1: alternating +0.0935, uniform +0.0425
ring S=5.5: exact/spin-wave weight - 1: alternating +0.0401, uniform +0.0170
anisotropy energy h = 0.0200 meV
one-magnon gap at k=0 = 1.732 meV
two-magnon band top = 150.04 meV = 1210 cm^-1
weight-averaged pair energy = 138.36 meV
integral of Im chi dE = 2.8829e-02 meV
integral of alpha dE = 87.889 meV/cm
mean alpha, 80 to 90.00 meV = 0.0538 cm^-1
mean alpha, 100 to 110.00 meV = 0.1914 cm^-1
mean alpha, 120 to 130.00 meV = 0.6666 cm^-1
mean alpha, 130 to 140.00 meV = 1.3830 cm^-1
mean alpha, 140 to 150.04 meV = 5.9682 cm^-1
edge weight ratio, 2.0 meV over 0.5 meV window = 1.9608
weight, equal dipoles on all bonds / alternating = 6.37e-07
weight, equal dipoles on x bonds only / alternating = 0.7409
rotation 8 deg: |dipole| = 7.206e-05 e nm, alpha area = 87.8892 meV/cm
rotation 4 deg: |dipole| = 3.586e-05 e nm, alpha area = 21.7579 meV/cm
rotation 2 deg: |dipole| = 1.791e-05 e nm, alpha area = 5.4262 meV/cm
rotation 0 deg: |dipole| = 0.000e+00 e nm, alpha area = 0.0000 meV/cm
Neglected effects:
magnon energy factor from zero-point interactions = 1.0194
attraction of neighbouring flips = 5.0 meV, 3.33 % of band top
thermal factor at 300 K, band top = 1.1162
ligand mode taken = 40 meV, charge = -2 e
ligand-motion dipole / electronic: static +1.274, at band top -0.0975
local-field intensity factor (Lorentz) = 5.90
zero-point ligand shift = 0.00571 nm, (zero-point/static)^2 = 0.0413
rotation at which the two shifts are equal = 1.64 deg
```
